# How much does a row of memory packages heat the board downstream of it?

**Question.** I have a flat module with eight equal memory packages in a row, and air flows along the row. Each package gives off 80 mW through its top face, which is 10 mm long in the flow direction and 12 mm wide, as wide as the module. The gaps are 4 mm long, and 10 mm of bare board lies ahead of the first package. The air arrives at 3 m/s.

The bare board between packages releases no heat, so is it at air temperature? And how do I get the surface temperature when the heat flux comes in patches, so that a single heat transfer coefficient doesn't describe it?

---

**Answer.** The bare board is warmer than the air, because it lies in the thermal wake of every package upstream. For a surface flux $q(s)$ the temperature is

$$T_s(x)-T_\infty=\frac{A}{k}\,\mathrm{Pr}^{-1/3}\,\mathrm{Re}_x^{-1/2}\int_0^x q(s)\left[1-\left(\frac{s}{x}\right)^{3/4}\right]^{-2/3}ds,\qquad A=0.623.$$

The five problems below build this formula and then apply it to your module.

**Premises and conventions.** The flow is a steady laminar boundary layer on a flat plate, with uniform free-stream speed $U$ and temperature $T_\infty$. Gas properties are constant; buoyancy, viscous heating and radiation are left out. The packages are flush with the board, the back is insulated, and no heat flows along the board or sideways. The coordinate $x$ starts at the leading edge, $y$ points into the gas, and $q>0$ means heat entering the gas. Further, $\mathrm{Re}_x=Ux/\nu$, $\mathrm{Pr}=\nu/\alpha$, and $\vartheta(x)=T_s(x)-T_\infty$.

## Problem 1: one step in surface temperature

*The surface is at $T_\infty$ up to $x=s$ and at $T_\infty+\Delta$ beyond. Take the gas velocity in the thermal layer as linear in $y$. What flux leaves the surface at $x>s$?*

**Solution.** The Blasius boundary layer has the wall shear rate

$$\beta(x)=a\,U\sqrt{\frac{U}{\nu x}},$$

where I use the assumed rounded coefficient $a=0.332$. The linear profile is $u=\beta y$, and continuity then gives $v=-\beta' y^2/2$. With $\theta=(T-T_\infty)/\Delta$ the energy equation reads

$$\beta y\,\frac{\partial\theta}{\partial x}-\frac{\beta' y^2}{2}\,\frac{\partial\theta}{\partial y}=\alpha\,\frac{\partial^2\theta}{\partial y^2}.$$

Introduce the new variables

$$z=y\sqrt{\beta(x)},\qquad \Lambda=\int_s^x\sqrt{\beta(x')}\,dx'.$$

The two terms containing $\beta'$ cancel, and what remains is

$$z\,\frac{\partial\theta}{\partial\Lambda}=\alpha\,\frac{\partial^2\theta}{\partial z^2}.$$

The boundary values are $\theta=1$ at $z=0$, and $\theta=0$ both far from the surface and at $\Lambda=0$. They contain no length, so $\theta$ depends on the single combination $\eta=z/(9\alpha\Lambda)^{1/3}$. The equation becomes $\theta''+3\eta^2\theta'=0$, with the solution

$$\theta=1-\frac{1}{\Gamma(4/3)}\int_0^\eta e^{-t^3}dt.$$

The flux is $-k\Delta\,\partial\theta/\partial y$ at $y=0$:

$$q=\frac{k\,\Delta\,\sqrt{\beta}}{\Gamma(4/3)\,(9\alpha\Lambda)^{1/3}}.$$

Since $\sqrt\beta\propto x^{-1/4}$, the integral $\Lambda$ equals $\tfrac43\,x^{1/4}\sqrt{\beta(x)}\,(x^{3/4}-s^{3/4})$. Inserting this gives $q=h(x,s)\,\Delta$ with

$$h(x,s)=C\,\frac{k}{x}\,\mathrm{Pr}^{1/3}\,\mathrm{Re}_x^{1/2}\left[1-\left(\frac{s}{x}\right)^{3/4}\right]^{-1/3},\qquad C=\frac{(a/12)^{1/3}}{\Gamma(4/3)}=0.339.$$

The exponent $3/4$ thus comes from the falling wall shear, and the exponent $-1/3$ from the growth of a thermal layer in a linear velocity profile.

## Problem 2: fixing the coefficient

*For $\mathrm{Pr}=1$ and a surface heated uniformly in temperature from the leading edge, find the flux without the linear profile. Use it to fix $C$.*

**Solution.** At $\mathrm{Pr}=1$ we have $\alpha=\nu$. The quantities $u/U$ and $(T_s-T)/\Delta$ then obey the same boundary-layer equation, and both run from 0 at the surface to 1 in the free stream. They are therefore equal, and

$$q=k\Delta\left.\frac{\partial(u/U)}{\partial y}\right|_{y=0}=k\Delta\,\frac{\beta}{U}=a\,\frac{k}{x}\,\mathrm{Re}_x^{1/2}\,\Delta.$$

Comparison with Problem 1 at $s=0$ gives $C=a$, so 0.332 takes the place of 0.339. The model used from here on keeps the $s$ and $\mathrm{Pr}$ dependence of Problem 1 and sets $C=a$:

$$h(x,s)=a\,\frac{k}{x}\,\mathrm{Pr}^{1/3}\,\mathrm{Re}_x^{1/2}\left[1-\left(\frac{s}{x}\right)^{3/4}\right]^{-1/3}.$$

## Problem 3: from a known flux to the surface temperature

*Your packages prescribe $q(x)$, whereas $h(x,s)$ belongs to a prescribed temperature. Invert the relation.*

**Solution.** With constant properties the velocity doesn't depend on temperature, so the energy equation is linear in $T$. Any surface temperature is a sum of small steps $d\vartheta(s)$, and their fluxes add:

$$q(x)=\int_0^x h(x,s)\,d\vartheta(s).$$

A jump at the leading edge counts as one of the steps. Now set $\xi=x^{3/4}$, $\sigma=s^{3/4}$ and $H=a\,k\,\mathrm{Pr}^{1/3}(U/\nu)^{1/2}$. Then $h=H\,x^{-1/4}(\xi-\sigma)^{-1/3}$, and since $x^{1/4}=\xi^{1/3}$,

$$\xi^{1/3}q=H\int_0^\xi(\xi-\sigma)^{-1/3}\,d\vartheta(\sigma).$$

This is an Abel equation. Multiply it by $(\zeta-\xi)^{-2/3}$, integrate over $\xi$ from 0 to $\zeta$, and exchange the order of integration. The inner integral is

$$\int_\sigma^\zeta(\zeta-\xi)^{-2/3}(\xi-\sigma)^{-1/3}\,d\xi=\int_0^\infty\frac{3\,dp}{1+p^3}=\frac{2\pi}{\sqrt3},$$

where $p^3=(\zeta-\xi)/(\xi-\sigma)$. It doesn't depend on $\sigma$, so the steps simply add up to $\vartheta(\zeta)$:

$$\vartheta(\zeta)=\frac{\sqrt3}{2\pi H}\int_0^\zeta(\zeta-\xi)^{-2/3}\,\xi^{1/3}q\,d\xi.$$

Return to lengths by writing $\zeta=x^{3/4}$ and, for the integration variable, $\xi=s^{3/4}$. Then $\xi^{1/3}d\xi=\tfrac34\,ds$, and the kernel supplies a factor $x^{-1/2}$:

$$\boxed{\vartheta(x)=\frac{A}{k}\,\mathrm{Pr}^{-1/3}\,\mathrm{Re}_x^{-1/2}\int_0^x q(s)\left[1-\left(\frac{s}{x}\right)^{3/4}\right]^{-2/3}ds,\qquad A=\frac{3\sqrt3}{8\pi a}=0.623}$$

**Check.** Take $\vartheta=x^m$ with $m>0$. The forward relation gives a flux proportional to $x^{m-1/2}$ with the factor $\tfrac43\,m\,B(\tfrac{4m}{3},\tfrac23)$. The boxed formula then multiplies by $\tfrac43\,B(\tfrac{4m}{3}+\tfrac23,\tfrac13)$. Together with $aA=3\sqrt3/(8\pi)$ the product is 1 for every such $m$, so the original temperature comes back.

## Problem 4: one heated strip and its wake

*A strip from $s_1$ to $s_2$ releases the uniform flux $q$, and the rest of the surface is adiabatic. Find the temperature on the strip and behind it.*

**Solution.** Upstream of the strip the integral is empty and $\vartheta=0$. For $x>s_1$ substitute $w=[1-(s/x)^{3/4}]^{1/3}$. This removes the singularity at $s=x$:

$$\vartheta(x)=\frac{A\,q\,x}{k\,\mathrm{Pr}^{1/3}\mathrm{Re}_x^{1/2}}\,\bigl[F(v_1)-F(v_2)\bigr],$$

$$F(v)=4\int_0^v(1-w^3)^{1/3}dw=4v\;{}_2F_1\!\left(-\tfrac13,\tfrac13;\tfrac43;v^3\right).$$

Here $v_i=[1-(s_i/x)^{3/4}]^{1/3}$, and $v_2=0$ as long as $x\le s_2$, that is, on the strip itself. Three consequences follow.

- **On the strip the temperature rises downstream.** With $r=s/x$, $\vartheta$ is proportional to $x^{1/2}\int_{s_1/x}^{1}(1-r^{3/4})^{-2/3}dr$, and both factors grow with $x$. The hottest point of a lone strip is its trailing edge.
- **Behind the strip the temperature falls but stays above $T_\infty$.** There $\vartheta$ is proportional to $x^{-1/2}\int_{s_1}^{s_2}[1-(s/x)^{3/4}]^{-2/3}ds$. Both factors are positive and shrink as $x$ grows.
- **Far behind the strip its length and flux count only as a product.** For $x\gg s_2$ the bracket in the integral tends to 1, and
$$\vartheta\to\frac{A\,q\,(s_2-s_1)}{k\,\mathrm{Pr}^{1/3}\mathrm{Re}_x^{1/2}}\propto x^{-1/2}.$$

A plate heated uniformly from its leading edge has $v_1=1$ and $F(1)=4\,\Gamma(4/3)^2/\Gamma(5/3)=3.53$. Its local Nusselt number is $qx/(k\vartheta)=0.454\,\mathrm{Pr}^{1/3}\mathrm{Re}_x^{1/2}$, compared with the coefficient 0.332 for uniform temperature.

## Problem 5: the eight memory packages

*(a) Find the temperature rise at the leading and trailing edge of each package. (b) Separate what a package does to itself from what it receives. (c) Share the same total power so that all eight trailing edges are equally warm.*

**Solution.** For the air I take a model gas with assumed values $k=0.026$ W/(m K), $\nu=16$ mm²/s and $\mathrm{Pr}=0.7$. The temperatures below are therefore those of the model. The flux from each package is its power over its top area, $q=667$ W/m². At the end of the row $\mathrm{Re}_x=22125$, and the flow is taken as laminar up to there and beyond.

Let $P=14$ mm be the pitch, package length plus gap. At a point $x$ the contribution of package $j$ is the strip result of Problem 4. Because $x/\mathrm{Re}_x^{1/2}=\sqrt{\nu x/U}$, it can be written as

$$\vartheta_j(x)=S\,\sqrt{x/P}\,\bigl[F(v_{1j})-F(v_{2j})\bigr],\qquad S=\frac{A\,q}{k\,\mathrm{Pr}^{1/3}}\sqrt{\frac{\nu P}{U}}=4.91\ \text{K}.$$

Packages downstream of $x$ contribute nothing. Evaluating this at the trailing edge of package $i$ gives a lower-triangular matrix $M_{ij}$, with

$$\vartheta_i=S\sum_{j\le i}M_{ij}.$$

**(a) and (b).** All rises are above $T_\infty$, in kelvin. The last column belongs to part (c).

| Package | Leading edge | Trailing edge: own heat | Trailing edge: from upstream | Trailing edge: total | Power for equal temperature (mW) |
|---|---|---|---|---|---|
| 1 | 0 | 16.7 | 0 | 16.7 | 148.6 |
| 2 | 6.4 | 18.4 | 3.8 | 22.2 | 104.3 |
| 3 | 10.5 | 19.5 | 6.9 | 26.4 | 84.5 |
| 4 | 13.7 | 20.4 | 9.5 | 29.9 | 72.8 |
| 5 | 16.5 | 21.1 | 11.9 | 33.0 | 64.9 |
| 6 | 19.0 | 21.7 | 14.0 | 35.8 | 59.1 |
| 7 | 21.3 | 22.3 | 16.0 | 38.3 | 54.6 |
| 8 | 23.4 | 22.7 | 17.9 | 40.7 | 51.0 |

The leading-edge column answers your first question. At a leading edge the package itself has not yet contributed, so the whole rise is wake. The board just ahead of package 8 is 23.4 K above the incoming air, although the gap releases no heat.

The trailing edge of package 8 is 23.9 K warmer than that of package 1, for two reasons:

- The seven wakes add 17.9 K. The nearest neighbour, package 7, supplies 4.9 K of this, and package 1 supplies 1.4 K.
- The package's own contribution is 6.0 K larger than at the front. The wall shear rate falls as $x^{-1/2}$, so the gas near the surface moves more slowly and carries the same heat away at a higher surface temperature.

The wake continues behind the row. On bare adiabatic board 30 mm downstream of package 8 the rise is still 15.9 K.

**(c)** Let package $j$ run at $p_j$ times its present power. Equal trailing-edge rises $\vartheta^*$ require

$$S\sum_{j\le i}M_{ij}\,p_j=\vartheta^*\quad(i=1,\dots,8),\qquad \sum_j p_j=8.$$

The matrix is triangular, so the equations can be solved from the front of the row to the back. Every $p_i$ comes out positive. This is clear for $p_1$. If the packages ahead of number $i$ have positive powers, their combined contribution is $\vartheta^*$ at the trailing edge of package $i-1$ and has dropped below $\vartheta^*$ by the next trailing edge, because wakes decay. Package $i$ must supply the difference.

The resulting powers are in the last column of the table. The common rise is $\vartheta^*=31.1$ K, lower than the 40.7 K at the trailing edge of package 8 under equal powers. With the total power unchanged, the work that dissipates most therefore belongs at the upstream end of the module.